# Charge deficit of the orbital-minimization density for non-orthonormal orbitals: test program

```python
# Result under test (one spin channel, N orbitals psi_i, atomic units):
#   S_ij = <psi_i|psi_j>, Delta = I - S, Q_K = sum_{n=0..K} Delta^n, Q_1 = 2I - S,
#   density n_K(r) = sum_ij psi_i(r) (Q_K)_ij psi_j(r)^*,
#   charge of n_K = N - Tr Delta^(K+1); for K = 1 it is N - Tr[(I-S)^2] <= N.
# Also: occupations s(2-s) (s = eigenvalues of S); n_1(r) <= n_P(r), where n_P uses S^-1;
# for psi = phi + eps*chi (phi orthonormal, A=<phi|chi>, B=<chi|chi>, G=A+A^dagger)
#   loss = eps^2 Tr G^2 + 2 eps^3 Tr GB + eps^4 Tr B^2.
# Charges come from real-space quadrature, overlaps from analytic integrals.
import numpy as np
import sympy as sp
from math import factorial
from scipy.special import eval_hermite
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

scf.hf.MUTE_CHKFILE = True
mpow = np.linalg.matrix_power

def q_matrix(S, K):
    D = np.eye(len(S)) - S
    return sum(mpow(D, n) for n in range(K + 1))

def density(psi, Q):
    return np.sum(psi * (Q @ psi.conj()), axis=0).real

def formula(S, K):
    return len(S) - np.trace(mpow(np.eye(len(S)) - S, K + 1)).real

def row(v, f="%.5f"):
    return " ".join(f % t for t in v)

# ---- symbolic identity for a general Hermitian 3x3 overlap
a = sp.symbols('a0:3', real=True)
b = sp.symbols('b0:3', real=True)
d = sp.symbols('d0:3', real=True)
Ss = sp.Matrix([[d[0], a[0] + sp.I*b[0], a[1] + sp.I*b[1]],
                [a[0] - sp.I*b[0], d[1], a[2] + sp.I*b[2]],
                [a[1] - sp.I*b[1], a[2] - sp.I*b[2], d[2]]])
squares = sum((1 - t)**2 for t in d) + 2*sum(a[i]**2 + b[i]**2 for i in range(3))
assert sp.expand(((2*sp.eye(3) - Ss)*Ss).trace() - (3 - squares)) == 0

# ---- 1D complex Gaussians: quadrature against closed-form overlaps
x = np.linspace(-16, 16, 3201)
dx = x[1] - x[0]
alpha = 0.5

def gaussians(amp, cen, k):
    amp, cen, k = np.array(amp, complex), np.array(cen, float), np.array(k, float)
    psi = amp[:, None]*(2*alpha/np.pi)**0.25*np.exp(
        -alpha*(x - cen[:, None])**2 + 1j*k[:, None]*x)
    dc, dk = cen[None] - cen[:, None], k[None] - k[:, None]
    S = np.outer(amp.conj(), amp)*np.exp(-alpha*dc**2/2 - dk**2/(8*alpha)
                                         + 1j*dk*(cen[None] + cen[:, None])/2)
    return psi, S

def charge1d(psi, Q):
    return density(psi, Q).sum()*dx

psi, S = gaussians([0.9, 1.1*np.exp(0.4j), 1.0], [-1, 0, 1.2], [0, 1, -0.7])
for K in range(4):
    assert abs(charge1d(psi, q_matrix(S, K)) - formula(S, K)) < 1e-10
assert abs(charge1d(psi, np.linalg.inv(S)) - 3) < 1e-9
assert abs(charge1d(psi, q_matrix(S, 1).T) - formula(S, 1)) > 1e-2  # index order matters

s_in = 0.1
dist = np.sqrt(-2*np.log(s_in)/alpha)
psi, S = gaussians([1, 1], [-dist/2, dist/2], [0, 0])
c = charge1d(psi, q_matrix(S, 1))
assert abs(c - (2 - 2*s_in**2)) < 1e-10
ev = np.linalg.eigvalsh(S)
print("Two Gaussians: alpha = %.2f bohr^-2, distance = %.4f bohr, overlap = %.3f" % (alpha, dist, S[0, 1].real))
print("  eigenvalues of S:", row(ev, "%.3f"), "; occupations:", row(ev*(2 - ev), "%.3f"))
print("  charge = %.4f e per spin, loss = %.4f e per spin" % (c, 2 - c))
psi, S = gaussians([1, 1], [0, 0], [0, 0])
c = charge1d(psi, q_matrix(S, 1))
assert abs(c - formula(S, 1)) < 1e-10 and abs(c) < 1e-10
print("Same orbital twice (N=2): charge = %.4f e" % abs(c))
psi, S = gaussians([np.sqrt(2.5)], [0], [0])
c = charge1d(psi, q_matrix(S, 1))
assert abs(c - formula(S, 1)) < 1e-10 and c < 0
print("One orbital, norm^2 = %.1f: charge K=1 = %.4f e" % (S[0, 0].real, c))
for n2 in (1.2, 0.8):
    psi, S = gaussians([np.sqrt(n2)], [0], [0])
    cs = [charge1d(psi, q_matrix(S, K)) for K in range(4)]
    assert cs[1] < 1 and cs[3] < 1
    assert (cs[0] - 1)*(n2 - 1) > 0 and (cs[2] - 1)*(n2 - 1) > 0
    print("One orbital, norm^2 = %.1f: charge K=0..3 =" % n2, row(cs, "%.4f"), "e")

# ---- order in the orbital error, oscillator eigenfunctions as orthonormal basis
ho = np.array([eval_hermite(n, x)*np.exp(-x**2/2)
               / np.sqrt(2.0**n*factorial(n)*np.sqrt(np.pi)) for n in range(6)])
rng = np.random.default_rng(1)
X = rng.normal(size=(6, 3)) + 1j*rng.normal(size=(6, 3))
C0 = np.eye(6)[:, :3]

def loss_ho(Xm, eps):
    C = C0 + eps*Xm
    return 3 - charge1d(C.T @ ho, q_matrix(C.conj().T @ C, 1))

slope = np.log2(loss_ho(X, 1e-3)/loss_ho(X, 5e-4))
G = X[:3] + X[:3].conj().T
assert abs(slope - 2) < 0.02
assert abs(loss_ho(X, 5e-4)/(5e-4)**2/np.trace(G @ G).real - 1) < 0.02  # O(eps) remainder
X_out = X.copy(); X_out[:3] = 0
X_rot = np.zeros_like(X); X_rot[:3] = X[:3] - X[:3].conj().T
slopes = [slope]
for Xm in (X_out, X_rot):
    B = Xm.conj().T @ Xm
    assert abs(loss_ho(Xm, 0.05)/(0.05**4*np.trace(B @ B).real) - 1) < 1e-6
    slopes.append(np.log2(loss_ho(Xm, 0.05)/loss_ho(Xm, 0.025)))
    assert abs(slopes[-1] - 4) < 1e-4
print("Power of eps in loss (general, orthogonal, anti-Hermitian):", row(slopes, "%.3f"))
c_three = 3 - loss_ho(X, 0.01)
assert c_three > 2  # three orbitals for two electrons per spin can hold too much charge
print("Three nearly orthonormal orbitals, eps = 0.01: charge = %.4f e" % c_three)

# ---- LiF, RHF/cc-pVDZ, occupied orbitals truncated to one atom
R = 3.0
mol = gto.M(atom=[['Li', (0, 0, 0)], ['F', (0, 0, R)]], unit='Bohr',
            basis='cc-pvdz', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
e_hf = mf.kernel()
assert mf.converged
N = mol.nelectron//2
S_ao = mol.intor('int1e_ovlp')
C = mf.mo_coeff[:, :N].copy()
for i in range(N):
    C[:, i] *= np.sign(C[np.argmax(abs(C[:, i])), i])
p0, p1 = mol.aoslice_by_atom()[0, 2:4]
on_li = np.zeros(mol.nao, bool); on_li[p0:p1] = True
pop_li = (C*(S_ao @ C))[on_li].sum(axis=0)
keep = np.where(pop_li[None, :] > 0.5, on_li[:, None], ~on_li[:, None])
assert (pop_li > 0.5).sum() == 1
C_raw = C*keep
C_nrm = C_raw/np.sqrt(np.diag(C_raw.T @ S_ao @ C_raw))
is_pi_ao = np.array([any(t in l for t in ('px', 'py', 'dxz', 'dyz')) for l in mol.ao_labels()])
sigma = [i for i in range(N) if abs(C[is_pi_ao, i]).max() < 1e-4]
assert len(sigma) == 4

grid = dft.gen_grid.Grids(mol)
grid.atom_grid = (99, 590)
grid.prune = None
grid.build()
ao, w = mol.eval_gto('GTOval', grid.coords), grid.weights
GRID_TOL = 1e-5  # accuracy of the molecular quadrature
assert abs(density((ao @ C).T, np.eye(N)) @ w - N) < GRID_TOL
ea, Ua = np.linalg.eigh(S_ao)
S_half = Ua @ np.diag(np.sqrt(ea)) @ Ua.T

ang = physical_constants['Bohr radius'][0]*1e10
print("LiF RHF/cc-pVDZ: R = %.1f bohr = %.4f angstrom, E = %.6f hartree" % (R, R*ang, e_hf))
print("N = %d orbitals per spin, %d basis functions, %d grid points" % (N, mol.nao, len(w)))
print("orbital energies (hartree):", row(mf.mo_energy[:N], "%.4f"))
print("types:", " ".join("sigma" if i in sigma else "pi" for i in range(N)))
print("Mulliken population on Li:", row(pop_li, "%.4f"))
for name, Ct in (("raw truncation", C_raw), ("renormalized truncation", C_nrm)):
    S = Ct.T @ S_ao @ Ct
    psi = (ao @ Ct).T
    s = np.linalg.eigvalsh(S)
    assert s.min() > 0 and s.max() < 2
    assert abs(q_matrix(S, 200) - np.linalg.inv(S)).max() < 1e-8
    n = [density(psi, q_matrix(S, K)) for K in range(4)]
    nP = density(psi, np.linalg.inv(S))
    ch = [t @ w for t in n]
    for K in range(4):
        assert abs(ch[K] - formula(S, K)) < GRID_TOL
    assert abs(nP @ w - N) < GRID_TOL
    assert ch[1] < N - 10*GRID_TOL
    assert (nP - n[1]).min() > -1e-10
    occ = np.sort(np.linalg.eigvalsh(S_half @ Ct @ q_matrix(S, 1) @ Ct.T @ S_half))[-N:]
    assert abs(occ - np.sort(s*(2 - s))).max() < 1e-9
    diag_part = ((1 - np.diag(S))**2).sum()
    off_part = 2*(np.triu(S, 1)**2).sum()
    assert abs(N - ch[1] - diag_part - off_part) < GRID_TOL
    print("--", name)
    print("  S_ii:", row(np.diag(S)))
    print("  S_ij:", " ".join("S%d%d=%.5f" % (i + 1, j + 1, S[i, j])
                              for i in sigma for j in sigma if i < j))
    print("  eigenvalues s:", row(s))
    print("  occupations s(2-s):", row(s*(2 - s)))
    print("  Tr(I-S)^2 = %.5f e (diagonal %.5f, off-diagonal %.5f)"
          % (N - formula(S, 1), diag_part, off_part))
    print("  grid charge per spin K=0..3:", row(ch), "e")
    print("  formula charge per spin K=0..3:", row([formula(S, K) for K in range(4)]), "e")
    print("  projector charge = %.5f e; both spins K=1: %.5f e, loss %.5f e (%.3f %%)"
          % (nP @ w, 2*ch[1], 2*(N - ch[1]), 100*(N - ch[1])/N))
    print("  int|n_0-n_P| = %.5f e, int|n_1-n_P| = %.5f e"
          % (abs(n[0] - nP) @ w, abs(n[1] - nP) @ w))
assert (n[0] - nP).max() > 1e-6 and abs(ch[0] - N) < GRID_TOL  # Q=I, normalized: no local bound

chi = C_raw - C
A = C.T @ S_ao @ chi
B = chi.T @ S_ao @ chi
G = A + A.T
c2, c3, c4 = np.trace(G @ G), 2*np.trace(G @ B), np.trace(B @ B)
print("-- fraction eps of the tail removed: c2 = %.5f, c3 = %.5f, c4 = %.5f e" % (c2, c3, c4))
for eps in (1.0, 0.5, 0.25):
    Ce = C + eps*chi
    loss = N - density((ao @ Ce).T, q_matrix(Ce.T @ S_ao @ Ce, 1)) @ w
    poly = c2*eps**2 + c3*eps**3 + c4*eps**4
    assert abs(loss - poly) < GRID_TOL
    print("  eps = %.2f: grid loss = %.5f e, polynomial = %.5f e, c2 eps^2 = %.5f e"
          % (eps, loss, poly, c2*eps**2))
print("checks complete")
```

Printed output:

```
Two Gaussians: alpha = 0.50 bohr^-2, distance = 3.0349 bohr, overlap = 0.100
  eigenvalues of S: 0.900 1.100 ; occupations: 0.990 0.990
  charge = 1.9800 e per spin, loss = 0.0200 e per spin
Same orbital twice (N=2): charge = 0.0000 e
One orbital, norm^2 = 2.5: charge K=1 = -1.2500 e
One orbital, norm^2 = 1.2: charge K=0..3 = 1.2000 0.9600 1.0080 0.9984 e
One orbital, norm^2 = 0.8: charge K=0..3 = 0.8000 0.9600 0.9920 0.9984 e
Power of eps in loss (general, orthogonal, anti-Hermitian): 2.002 4.000 4.000
Three nearly orthonormal orbitals, eps = 0.01: charge = 2.9960 e
LiF RHF/cc-pVDZ: R = 3.0 bohr = 1.5875 angstrom, E = -106.945158 hartree
N = 6 orbitals per spin, 28 basis functions, 116824 grid points
orbital energies (hartree): -26.1115 -2.4477 -1.3693 -0.4856 -0.4613 -0.4613
types: sigma sigma sigma sigma pi pi
Mulliken population on Li: 0.0001 0.9979 0.0344 0.0287 0.0634 0.0634
-- raw truncation
  S_ii: 0.99973 0.99647 0.93765 0.96117 0.89328 0.89328
  S_ij: S12=0.00016 S13=-0.00492 S14=0.00319 S23=0.04028 S24=-0.09249 S34=0.03229
  eigenvalues s: 0.85380 0.89328 0.89328 0.96725 1.00003 1.07393
  occupations s(2-s): 0.97863 0.98861 0.98861 0.99893 1.00000 0.99453
  Tr(I-S)^2 = 0.05069 e (diagonal 0.02819, off-diagonal 0.02250)
  grid charge per spin K=0..3: 5.68156 5.94931 5.99481 5.99925 e
  formula charge per spin K=0..3: 5.68156 5.94931 5.99481 5.99925 e
  projector charge = 6.00000 e; both spins K=1: 11.89861 e, loss 0.10139 e (0.845 %)
  int|n_0-n_P| = 0.32918 e, int|n_1-n_P| = 0.05069 e
-- renormalized truncation
  S_ii: 1.00000 1.00000 1.00000 1.00000 1.00000 1.00000
  S_ij: S12=0.00016 S13=-0.00508 S14=0.00326 S23=0.04167 S24=-0.09450 S34=0.03401
  eigenvalues s: 0.88119 0.99959 1.00000 1.00000 1.02429 1.09493
  occupations s(2-s): 0.98588 1.00000 1.00000 1.00000 0.99941 0.99099
  Tr(I-S)^2 = 0.02372 e (diagonal 0.00000, off-diagonal 0.02372)
  grid charge per spin K=0..3: 6.00000 5.97628 5.99919 5.99972 e
  formula charge per spin K=0..3: 6.00000 5.97628 5.99919 5.99972 e
  projector charge = 6.00000 e; both spins K=1: 11.95256 e, loss 0.04744 e (0.395 %)
  int|n_0-n_P| = 0.07155 e, int|n_1-n_P| = 0.02372 e
-- fraction eps of the tail removed: c2 = 0.06381, c3 = -0.01450, c4 = 0.00138 e
  eps = 1.00: grid loss = 0.05069 e, polynomial = 0.05069 e, c2 eps^2 = 0.06381 e
  eps = 0.50: grid loss = 0.01423 e, polynomial = 0.01423 e, c2 eps^2 = 0.01595 e
  eps = 0.25: grid loss = 0.00377 e, polynomial = 0.00377 e, c2 eps^2 = 0.00399 e
checks complete
```
